# Radius Ratios for Greatest Energy and Voltage in a Coaxial Capacitor: verification in Python

```python
"""
Coaxial capacitor, outer radius b fixed, inner-electrode field held at E_m.
Result under test: energy per length is greatest at b/a = sqrt(e),
voltage is greatest at b/a = e.
Symbols: a inner radius, b outer radius, kappa relative permittivity,
L = ln(b/a), V voltage, W stored energy per length.
Working units: nm, V, eV, elementary charge; field in V/nm (= 10 MV/cm).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import ive, kve

# Rough typical values for a zirconia-based DRAM pillar capacitor
b = 15.0                 # nm
kappa = 40.0
E_m = 0.1                # V/nm
height = 1000.0          # nm
temperature = 358.0      # K
refresh = 0.064          # s
breakdown_field = 0.4    # V/nm
screening_length = 0.05  # nm, electrode
kappa_electrode = 2.5    # background permittivity of the electrode
barrier = 1.2            # eV
mass = 0.3               # tunnelling mass / electron mass
kappa_optical = 4.8
nonlinearity = 0.1       # fractional extra field at the limiting displacement

eps0 = sc.epsilon_0 * 1e-9 / sc.e     # e/(V nm)
root_e, e_ratio = np.exp(0.5), np.exp(1.0)


def voltage(a):
    return E_m * a * np.log(b / a)


def energy(a):
    return np.pi * eps0 * kappa * E_m**2 * a**2 * np.log(b / a)


def laplace_capacitor(a, n=400):
    """Voltage and energy per length from a finite-difference potential."""
    r = np.linspace(a, b, n + 1)
    h = r[1] - r[0]
    r_mid = 0.5 * (r[1:] + r[:-1])
    g = r_mid / h
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:]
    bands[2, :-1] = -g[1:-1]
    rhs = np.zeros(n - 1)
    rhs[0] = g[0]
    phi = np.concatenate(([1.0], solve_banded((1, 1), bands, rhs), [0.0]))
    inner_field = (3 * phi[0] - 4 * phi[1] + phi[2]) / (2 * h)
    scale = E_m / inner_field
    field = -np.diff(phi) / h * scale
    stored = np.sum(0.5 * eps0 * kappa * field**2 * 2 * np.pi * r_mid) * h
    return scale, stored


def best_radius(function):
    found = minimize_scalar(lambda a: -function(a), bounds=(0.05 * b, 0.98 * b),
                            method="bounded", options={"xatol": 1e-9})
    return found.x


# Main result from the numerical potential alone
a_V_num = best_radius(lambda a: laplace_capacitor(a)[0])
a_W_num = best_radius(lambda a: laplace_capacitor(a)[1])
assert abs(b / a_V_num - e_ratio) < 2e-3
assert abs(b / a_W_num - root_e) < 2e-3

scan = np.array([laplace_capacitor(b * np.exp(-L))
                 for L in np.linspace(0.05, 3.0, 60)])
for column in range(2):
    slope_sign = np.sign(np.diff(scan[:, column]))
    assert slope_sign[0] > 0 and slope_sign[-1] < 0
    assert np.count_nonzero(np.diff(slope_sign)) == 1

a_W, a_V = b / root_e, b / e_ratio
for a in (a_W, a_V, b / 1.2):
    V_num, W_num = laplace_capacitor(a)
    assert abs(V_num / voltage(a) - 1) < 1e-4
    assert abs(W_num / energy(a) - 1) < 1e-4

# Atomic-unit expressions against the numerical potential
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
field_au = E_m * 1e9 / sc.physical_constants["atomic unit of electric field"][0]
b_au = b / bohr_nm
W_au = kappa * field_au**2 * b_au**2 / (8 * np.e)
V_au = field_au * b_au / np.e
assert abs(W_au * hartree_eV / bohr_nm / laplace_capacitor(a_W)[1] - 1) < 1e-4
assert abs(V_au * hartree_eV / laplace_capacitor(a_V)[0] - 1) < 1e-4

# Price of choosing one optimum instead of the other
voltage_share = laplace_capacitor(a_W)[0] / laplace_capacitor(a_V)[0]
energy_share = laplace_capacitor(a_V)[1] / laplace_capacitor(a_W)[1]
assert abs(voltage_share - root_e / 2) < 1e-4
assert abs(energy_share - 2 / np.e) < 1e-4

# Field penetration into both electrodes
t_vac = screening_length / kappa_electrode   # vacuum-equivalent thickness
t_film = kappa * t_vac                       # film-equivalent thickness


def screened_voltage(a):
    return voltage(a) + E_m * t_film * (1 + a / b)


def screened_energy(a):
    charge = 2 * np.pi * eps0 * kappa * E_m * a
    return 0.5 * charge * screened_voltage(a)


x_in, x_out = a_W / screening_length, b / screening_length
# Drop from the surface to the far interior of each cylindrical electrode
drop_in = E_m * t_film * (ive(0, x_in) - np.exp(-x_in)) / ive(1, x_in)
drop_out = E_m * t_film * a_W / b * kve(0, x_out) / kve(1, x_out)
extra_voltage = screened_voltage(a_W) - voltage(a_W)
assert abs((drop_in + drop_out) / extra_voltage - 1) < 0.01
a_V_scr, a_W_scr = best_radius(screened_voltage), best_radius(screened_energy)
assert abs(np.log(b / a_V_scr) - (1 - t_film / b)) < 1e-5
assert abs(np.log(b / a_W_scr)
           - (0.5 - t_film * (0.5 / a_W_scr + 1 / b))) < 1e-5

# Permittivity that falls with field: E proportional to D + s D^3
s = nonlinearity


def nonlinear_voltage(a):
    return quad(lambda r: E_m * (a / r + s * (a / r)**3) / (1 + s), a, b)[0]


def nonlinear_energy(a):
    D_inner = eps0 * kappa * E_m / (1 + s)
    return quad(lambda r: 2 * np.pi * r * D_inner * E_m / (1 + s)
                * ((a / r)**2 / 2 + s * (a / r)**4 / 4), a, b)[0]


closed_V = E_m * a_W * (0.5 + s * (1 - (a_W / b)**2) / 2) / (1 + s)
assert abs(nonlinear_voltage(a_W) / closed_V - 1) < 1e-8
a_V_nl, a_W_nl = best_radius(nonlinear_voltage), best_radius(nonlinear_energy)

# Emission from the inner electrode through and over the barrier
kT = sc.k * temperature / sc.e
energies = np.linspace(-1.0, 2.5, 1751)      # eV from the emitter Fermi level
dE = energies[1] - energies[0]
wave_factor = np.sqrt(2 * mass * sc.m_e * sc.e) / sc.hbar * 1e-9


def barrier_profile(a, outer, image=True, n=800):
    dr = (outer - a) / n
    depth = (np.arange(n) + 0.5) * dr
    U = barrier - E_m * a * np.log1p(depth / a)
    if image:
        strength = 1 / (16 * np.pi * eps0 * kappa_optical)
        U = U - strength * (1 / depth + 1 / (outer - a - depth))
    return U, dr


def wkb_action(U, dr, E):
    under = np.maximum(U[None, :] - np.atleast_1d(E)[:, None], 0.0)
    return 2 * wave_factor * np.sqrt(under).sum(axis=1) * dr


def current_spectrum(transmission, V):
    supply = (np.logaddexp(0, -energies / kT)
              - np.logaddexp(0, -(energies + V) / kT))
    prefactor = 4 * np.pi * sc.e * mass * sc.m_e * kT * sc.e**2 / sc.h**3
    return prefactor * transmission * supply * dE * 1e-4    # A/cm2


# Planar limit of the action against the closed trapezoid integral
U_flat, dr_flat = barrier_profile(1e5, 1e5 + 6.0, image=False)
trapezoid = 4 * wave_factor / (3 * E_m) * (barrier**1.5
                                        - (barrier - 6.0 * E_m)**1.5)
assert abs(wkb_action(U_flat, dr_flat, 0.0)[0] / trapezoid - 1) < 2e-4
# A step transmission must give the Richardson law (error: energy grid step)
step_current = current_spectrum((energies > barrier).astype(float), 0.5).sum()
richardson = (4 * np.pi * sc.e * mass * sc.m_e * sc.k**2 / sc.h**3
              * temperature**2 * np.exp(-barrier / kT) * 1e-4)
assert abs(step_current / richardson - 1) < 0.08

D_inner = eps0 * kappa * E_m * sc.e * 1e14 * 1e6     # uC/cm2
leakage = []
for a in (a_W, a_V):
    U, dr = barrier_profile(a, b)
    spectrum = current_spectrum(np.exp(-wkb_action(U, dr, energies)), voltage(a))
    J = spectrum.sum()
    below = spectrum[energies < U.max()].sum() / J
    leakage.append((J, U.max(), below, J * refresh / (D_inner * 1e-6)))

print("INPUTS (rough typical values)")
print(f"outer radius b = {b:.1f} nm; relative permittivity = {kappa:.0f}")
print(f"allowed inner field = {10*E_m:.1f} MV/cm; cell height = {height:.0f} nm")
print(f"temperature = {temperature:.0f} K; refresh interval = {1e3*refresh:.0f} ms")
print("OPTIMA FROM THE NUMERICAL POTENTIAL")
print(f"ratio b/a of greatest energy = {b/a_W_num:.4f}; sqrt(e) = {root_e:.4f}")
print(f"ratio b/a of greatest voltage = {b/a_V_num:.4f}; e = {e_ratio:.4f}")
print(f"energy design: share of greatest voltage = {voltage_share:.4f}")
print(f"voltage design: share of greatest energy = {energy_share:.4f}")
for name, a in (("ENERGY DESIGN", a_W), ("VOLTAGE DESIGN", a_V)):
    cap = 2 * np.pi * sc.epsilon_0 * kappa / np.log(b / a) * height * 1e6
    print(name)
    print(f"inner radius = {a:.3f} nm; film thickness = {b-a:.3f} nm")
    print(f"voltage = {voltage(a):.4f} V; energy = {energy(a):.4f} eV/nm")
    print(f"outer field = {10*E_m*a/b:.4f} MV/cm; cell capacitance = {cap:.3f} fF")
print("CONVERSIONS OF MAIN RESULTS")
print(f"inner radii: energy {10*a_W:.2f}, voltage {10*a_V:.2f} angstrom")
print(f"greatest energy = {energy(a_W)/10:.4f} eV/angstrom")
print("TABLE: ratio b/a, voltage (V), energy (eV/nm)")
for ratio in (1.2, root_e, 2.0, e_ratio, 4.0):
    print(f"{ratio:.4f}  {voltage(b/ratio):.4f}  {energy(b/ratio):.4f}")
print("ELECTRODE FIELD PENETRATION")
print(f"screening length = {screening_length:.2f} nm; "
      f"electrode permittivity = {kappa_electrode:.1f}")
print(f"film-equivalent thickness per electrode = {t_film:.2f} nm")
print(f"extra voltage in energy design = {extra_voltage:.4f} V")
print(f"shifted ratios: energy {b/a_W_scr:.4f}, voltage {b/a_V_scr:.4f}")
print("FIELD-DEPENDENT PERMITTIVITY")
print(f"permittivity drop at limiting field = {100*s/(1+s):.1f} percent")
print(f"shifted ratios: energy {b/a_W_nl:.4f}, voltage {b/a_V_nl:.4f}")
print("LEAKAGE WITHOUT TRAPS")
print(f"barrier = {barrier:.1f} eV; mass = {mass:.1f} electron masses; "
      f"optical permittivity = {kappa_optical:.1f}")
print(f"displacement at inner electrode = {D_inner:.3f} uC/cm2")
for name, (J, top, below, lost) in zip(("energy", "voltage"), leakage):
    print(f"{name} design: current = {J:.1e} A/cm2; barrier top = {top:.3f} eV")
    print(f"  share below barrier top = {below:.2f}; charge lost = {lost:.1e}")
print("BREAKDOWN AND END OF PILLAR")
print(f"rough breakdown field = {10*breakdown_field:.1f} MV/cm; "
      f"margin factor = {breakdown_field/E_m:.1f}")
end_share = a_W**2 * np.log(b / a_W) / (2 * height * (b - a_W))
print(f"end capacitance / side capacitance = {100*end_share:.2f} percent")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical values)
outer radius b = 15.0 nm; relative permittivity = 40
allowed inner field = 1.0 MV/cm; cell height = 1000 nm
temperature = 358 K; refresh interval = 64 ms
OPTIMA FROM THE NUMERICAL POTENTIAL
ratio b/a of greatest energy = 1.6487; sqrt(e) = 1.6487
ratio b/a of greatest voltage = 2.7184; e = 2.7183
energy design: share of greatest voltage = 0.8244
voltage design: share of greatest energy = 0.7358
ENERGY DESIGN
inner radius = 9.098 nm; film thickness = 5.902 nm
voltage = 0.4549 V; energy = 2.8741 eV/nm
outer field = 0.6065 MV/cm; cell capacitance = 4.451 fF
VOLTAGE DESIGN
inner radius = 5.518 nm; film thickness = 9.482 nm
voltage = 0.5518 V; energy = 2.1147 eV/nm
outer field = 0.3679 MV/cm; cell capacitance = 2.225 fF
CONVERSIONS OF MAIN RESULTS
inner radii: energy 90.98, voltage 55.18 angstrom
greatest energy = 0.2874 eV/angstrom
TABLE: ratio b/a, voltage (V), energy (eV/nm)
1.2000  0.2279  1.9784
1.6487  0.4549  2.8741
2.0000  0.5199  2.7077
2.7183  0.5518  2.1147
4.0000  0.5199  1.3538
ELECTRODE FIELD PENETRATION
screening length = 0.05 nm; electrode permittivity = 2.5
film-equivalent thickness per electrode = 0.80 nm
extra voltage in energy design = 0.1285 V
shifted ratios: energy 1.5017, voltage 2.5771
FIELD-DEPENDENT PERMITTIVITY
permittivity drop at limiting field = 9.1 percent
shifted ratios: energy 1.6383, voltage 2.6419
LEAKAGE WITHOUT TRAPS
barrier = 1.2 eV; mass = 0.3 electron masses; optical permittivity = 4.8
displacement at inner electrode = 3.542 uC/cm2
energy design: current = 5.3e-06 A/cm2; barrier top = 1.016 eV
  share below barrier top = 1.00; charge lost = 9.6e-02
voltage design: current = 1.0e-07 A/cm2; barrier top = 1.025 eV
  share below barrier top = 0.83; charge lost = 1.8e-03
BREAKDOWN AND END OF PILLAR
rough breakdown field = 4.0 MV/cm; margin factor = 4.0
end capacitance / side capacitance = 0.35 percent
finished without a failed check
```
